\section{Mobility at the opening of the second subband}

When the Fermi level of a two-dimensional electron gas reaches the second subband, that subband holds no electrons yet, but it already offers final states for scattering. The five problems below turn this into a formula for the mobility step and apply it to an InGaN channel.

\textbf{Conventions and premises.}
\begin{itemize}
\item The growth axis is $z$, the sample area is $A$, and $e>0$. Vectors $\boldsymbol\rho$ and $\mathbf k$ lie in the plane.
\item Subband $i$ has a real, normalised envelope $\chi_i(z)$ and energy $\varepsilon_i(k)=E_i+\hbar^2k^2/2m$, with the same mass $m$ in all subbands. Spin is conserved and gives a factor 2 in densities.
\item The disorder potential $V$ has zero mean and short range:
\begin{equation}
\langle V(\mathbf r)V(\mathbf r')\rangle=W(z)\,\delta(\mathbf r-\mathbf r').
\label{corr}
\end{equation}
It is unscreened: $W(z)$ does not depend on the electron density.
\item Scattering follows Fermi's golden rule with sharp subband edges. The electron distribution is diagonal in the subband index, which presumes level broadenings well below the subband spacing.
\item The temperature is zero, and the response to the electric field is linear.
\end{itemize}

\subsection{Problem 1: the scattering rate}

Find the rate $1/\tau_{ij}$ at which an electron in subband $i$ scatters into subband $j$, if its energy $\varepsilon$ lies above $E_j$.

\textbf{Solution.} The states are $\chi_i(z)\,e^{i\mathbf k\cdot\boldsymbol\rho}/\sqrt A$. The squared matrix element contains two space integrals, and the delta function in \eqref{corr} removes one of them. The plane-wave phases then cancel, and the remaining in-plane integral gives $A$:
\begin{equation}
\langle|V_{i\mathbf k,j\mathbf k'}|^2\rangle=\frac{H_{ij}}{A},\qquad
H_{ij}=\int W(z)\,\chi_i^2(z)\,\chi_j^2(z)\,dz .
\label{H}
\end{equation}
The golden rule gives the rate between two states,
\begin{equation}
P_{i\mathbf k,j\mathbf k'}=\frac{2\pi}{\hbar}\,\frac{H_{ij}}{A}\,\delta\big(\varepsilon_i(k)-\varepsilon_j(k')\big).
\label{P}
\end{equation}
Summing over $\mathbf k'$ requires the density of states per spin and area. A disc of radius $k$ holds $k^2/4\pi$ states per spin and area, and its derivative with respect to energy is $m/2\pi\hbar^2$. Hence
\begin{equation}
\frac1{\tau_{ij}}=\frac{2\pi}{\hbar}\,H_{ij}\,\frac{m}{2\pi\hbar^2}=\frac{m}{\hbar^3}\,H_{ij}\qquad(\varepsilon>E_j).
\label{rate}
\end{equation}
For $\varepsilon<E_j$ energy conservation leaves no final state, and the rate is zero. The rate therefore switches on at full size at the subband edge, because the two-dimensional density of states is a step.

\subsection{Problem 2: from rates to mobility}

Show that the total rate out of a state sets the mobility, with no correction for electrons scattered back in.

\textbf{Solution.} Apply a field $\mathcal E$ along $x$. The force is $-e\mathcal E$. Write the distribution as $f_0(\varepsilon)+g_i(\mathbf k)$, where $g_i$ is linear in $\mathcal E$. With $v_x=\hbar k_x/m$, the steady-state Boltzmann equation is
\begin{equation}
-e\mathcal E\,v_x\frac{\partial f_0}{\partial\varepsilon}
=-\sum_{j,\mathbf k'}P_{i\mathbf k,j\mathbf k'}\big[g_i(\mathbf k)-g_j(\mathbf k')\big].
\label{B}
\end{equation}
Try
\begin{equation}
g_i=e\mathcal E\,\tau_i\,v_x\,\frac{\partial f_0}{\partial\varepsilon},\qquad
\frac1{\tau_i}=\sum_j\frac1{\tau_{ij}} .
\label{g}
\end{equation}
The rate \eqref{P} does not depend on the direction of $\mathbf k'$, whereas $g_j(\mathbf k')$ is proportional to the cosine of its angle. The in-scattering term thus averages to zero for every $j$, including $j\neq i$. The remaining term is $-g_i/\tau_i$, which equals the left side of \eqref{B}. The trial form is a solution.

At zero temperature $-\partial f_0/\partial\varepsilon=\delta(\varepsilon-E_F)$, so $\tau_i$ is needed at the Fermi energy $E_F$. The conductivity of subband $i$ is
\begin{equation}
\sigma_i=2e^2\tau_i\int\frac{d^2k}{(2\pi)^2}\,v_x^2\,\delta\big(\varepsilon_i(k)-E_F\big)=\frac{e^2n_i\tau_i}{m},
\label{sigma}
\end{equation}
where $n_i=k_i^2/2\pi$ is the subband density and $k_i$ its Fermi wavevector. With $n=\sum_i n_i$, the mobility is
\begin{equation}
\mu=\frac{1}{ne}\sum_i\sigma_i=\frac{e}{m}\,\frac{\sum_i n_i\tau_i}{\sum_i n_i}.
\label{mu}
\end{equation}

\subsection{Problem 3: the step at threshold}

Let the envelopes vary continuously with density. Find the ratio of the mobility just above the opening of subband 2 to the mobility just below it.

\textbf{Solution.} Below threshold, $E_1<E_F<E_2$. All electrons are in subband 1, and \eqref{rate} gives
\begin{equation}
\mu_-=\frac{e}{m}\,\frac{\hbar^3}{mH_{11}} .
\label{below}
\end{equation}
Above threshold, with a third subband still closed,
\begin{equation}
\tau_1=\frac{\hbar^3}{m(H_{11}+H_{12})},\qquad
\tau_2=\frac{\hbar^3}{m(H_{12}+H_{22})}.
\label{above}
\end{equation}
The densities are $n_i=m(E_F-E_i)/\pi\hbar^2$, so
\begin{equation}
n_1-n_2=n_{\rm th},\qquad n_{\rm th}=\frac{m(E_2-E_1)}{\pi\hbar^2}.
\label{nth}
\end{equation}
Here $n_{\rm th}$ at the opening is the threshold density. As $E_F$ approaches $E_2$ from above, $n_2\to0$ while $\tau_2$ stays finite. Subband 2 then drops out of the average \eqref{mu}, but $H_{12}$ remains in $\tau_1$. The envelopes are continuous, so $H_{11}$ has the same value on both sides, and
\begin{equation}
\boxed{\;\frac{\mu_+}{\mu_-}=\frac{H_{11}}{H_{11}+H_{12}}\;}
\label{step}
\end{equation}
The fractional drop is $H_{12}/(H_{11}+H_{12})$. A constant factor in $W(z)$ cancels: the disorder profile and the envelopes set the step, whatever the overall strength of the disorder.

\subsection{Problem 4: a flat well with uniform disorder}

Take hard walls at $z=0$ and $z=L$, a flat potential between them, and $W(z)=W_0$. Find the step, and follow the conductivity above threshold at fixed potential.

\textbf{Solution.} The envelopes are $\chi_j=\sqrt{2/L}\,\sin(j\pi z/L)$, so
\begin{equation}
\chi_j^2=\frac1L\Big(1-\cos\frac{2j\pi z}{L}\Big).
\end{equation}
In the product of two such densities each single cosine integrates to zero. The product of the two cosines has mean $1/2$ for equal indexes and zero for unequal ones. Therefore
\begin{equation}
H_{11}=H_{22}=\frac{3W_0}{2L},\qquad H_{12}=\frac{W_0}{L},\qquad
\frac{\mu_+}{\mu_-}=\frac{3/2}{3/2+1}=\frac35 .
\label{flat}
\end{equation}
Since $H_{11}=H_{22}$, \eqref{above} gives $\tau_1=\tau_2$. The mobility then stays at $3\mu_-/5$ for as long as two subbands are occupied.

The conductivity $ne\mu$ also falls to $3/5$ of its value at threshold, then grows in proportion to $n$. It regains its earlier value at $n=5n_{\rm th}/3$. This lies within the two-subband range: the levels scale as $j^2$, so the third subband opens at
\begin{equation}
n=\frac{(9-1)+(9-4)}{4-1}\,n_{\rm th}=\frac{13}{3}\,n_{\rm th}.
\end{equation}

\subsection{Problem 5: an InGaN channel between GaN and AlGaN}

An In$_x$Ga$_{1-x}$N channel with $x=$ 0.1 and width $L=$ 8 nm lies between GaN and AlGaN. Both barriers are modelled as hard walls. The model further assumes a mass $m=$ 0.2 $m_e$, a volume per cation site $\Omega_0=$ 0.023 nm$^3$, an alloy potential $U_0=$ 1.5 eV, and a uniform net field in the channel with $F=$ 0.02 V/nm at threshold. The electron's potential energy is $eFz$, with $z=0$ at the AlGaN interface. Find the mobility on both sides of threshold, with alloy disorder as the sole scattering mechanism.

\textbf{Solution.} \emph{Disorder strength.} Each cation site $\mathbf R$ independently holds In ($s_{\mathbf R}=1$) with probability $x$, or Ga ($s_{\mathbf R}=0$). The deviation from the mean crystal is
\begin{equation}
V(\mathbf r)=U_0\Omega_0\sum_{\mathbf R}(s_{\mathbf R}-x)\,\delta(\mathbf r-\mathbf R).
\end{equation}
Different sites are uncorrelated, and one site has variance $x(1-x)^2+(1-x)x^2=x(1-x)$. For envelopes that vary slowly between sites, the sum over $\mathbf R$ becomes $\int d^3R/\Omega_0$. This yields \eqref{corr} with
\begin{equation}
W_0=x(1-x)\,U_0^2\,\Omega_0
\label{W0}
\end{equation}
throughout the channel. The envelopes vanish outside it, so disorder in the barriers does not contribute.

\emph{Envelopes.} Measure length in $\ell=(\hbar^2/2meF)^{1/3}$ and energy in $eF\ell$. With $s=z/\ell$, $S=L/\ell$ and $\epsilon=E/(eF\ell)$, the Schr\"odinger equation is $-\chi''+s\chi=\epsilon\chi$. The solution that vanishes at $s=0$ is, up to normalisation,
\begin{equation}
D_\epsilon(s)=\mathrm{Ai}(s-\epsilon)\,\mathrm{Bi}(-\epsilon)-\mathrm{Bi}(s-\epsilon)\,\mathrm{Ai}(-\epsilon).
\end{equation}
The second wall requires $D_\epsilon(S)=0$. Here $S=$ 3.77, and the two lowest roots are $\epsilon_1=$ 2.37 and $\epsilon_2=$ 4.71.

\emph{Overlaps.} Write $D_i$ for $D_{\epsilon_i}$ and define
\begin{equation}
\eta_{ij}=\frac{\int_0^S D_i^2D_j^2\,ds}{\int_0^S D_i^2\,ds\,\int_0^S D_j^2\,ds},\qquad
H_{ij}=\frac{W_0}{\ell}\,\eta_{ij}.
\end{equation}
Integration gives $\eta_{11}=$ 0.446 and $\eta_{12}=$ 0.249. From \eqref{below} and \eqref{step},
\begin{equation}
\mu_-=\frac{e\hbar^3\ell}{m^2W_0\,\eta_{11}},\qquad
\mu_+=\frac{\eta_{11}}{\eta_{11}+\eta_{12}}\,\mu_- .
\end{equation}
The table sets this result beside the flat well of Problem 4 with the same $L$, $m$ and $W_0$.

\begin{center}
\begin{tabular}{lcc}
Quantity & Flat well & With field \\ \hline
$E_2-E_1$ (meV) & 88.1 & 99.4 \\
$n_{\rm th}$ (nm$^{-2}$) & 0.0736 & 0.0831 \\
$\mu_-$ (cm$^2$/(V\,s)) & 2530 & 2250 \\
$\mu_+$ (cm$^2$/(V\,s)) & 1520 & 1450 \\
$\mu_+/\mu_-$ & 0.600 & 0.642
\end{tabular}
\end{center}

\emph{Check of a premise.} With the field, the broadenings just above threshold are $\hbar/\tau_1=$ 4.01 meV and $\hbar/\tau_2=$ 3.78 meV. In both wells $\hbar/\tau_1$ and $\hbar/\tau_2$ are less than a tenth of the subband spacing, in line with a distribution diagonal in the subband index.

For this model channel, opening the second subband multiplies the alloy-limited mobility by 0.642, a drop of 35.8 per cent at the threshold density.